# Caroli transmission for a Wannier Hamiltonian and the counting of right-moving waves

## 1. An integer from a twelve-orbital matrix

A model wire with two coupled transverse modes is described by 12 Wannier orbitals per layer. At $E=-0.0005$ Ry the trace $\mathrm{Tr}[\Gamma_LG\Gamma_RG^\dagger]$ of its $12\times12$ matrices is 2.0000, and at $E=0.0450$ Ry it is 1.0000. Nothing in the form of this trace requires an integer. The integer turns out to be the number of Bloch waves at $E$ that move to the right. This is a count of waves and not of bands: one band can supply several.

**Conventions.** Electrons are independent and all counts are per spin. Rydberg units are used: $\hbar=1$ and kinetic energy $p^2$. The Wannier functions are orthonormal and their hoppings have finite range. Cells are grouped into layers thick enough that only neighbouring layers couple. In the leads, $h_0$ is the Hamiltonian of a layer and $h_1=H_{n,n+1}$, so $H_{n+1,n}=h_1^\dagger$. The leads $L$ and $R$ touch only the conductor $C$. We write $z=E+i\eta$ with $\eta\to0^+$, and assume no bound state at $E$, either in the connected system or at the surface of an isolated lead.

## 2. Eliminating the leads

The Green function of the whole system obeys $(z-H)\mathcal G=1$. Its $LC$ and $CC$ blocks read
$$(z-H_L)\mathcal G_{LC}=H_{LC}\mathcal G_{CC},$$
$$(z-H_C)\mathcal G_{CC}-H_{CL}\mathcal G_{LC}-H_{CR}\mathcal G_{RC}=1.$$
With $g_L=(z-H_L)^{-1}$ the first gives $\mathcal G_{LC}=g_LH_{LC}\mathcal G_{CC}$, and likewise for $R$. Inserting both, and writing $G=\mathcal G_{CC}$,
$$G=(z-H_C-\Sigma_L-\Sigma_R)^{-1},\qquad \Sigma_L=H_{CL}g_LH_{LC},\quad \Sigma_R=H_{CR}g_RH_{RC}.$$
Only the surface layer of each lead touches $C$. We take $C$ large enough that this coupling is the lead's own $h_1$: it joins the left surface layer to the first layer of $C$ and the last layer of $C$ to the right surface layer, so $\Sigma_L$ and $\Sigma_R$ act on those two layers only. From here on, $g_L$ and $g_R$ next to $h_1$ mean surface blocks:
$$\Sigma_L=h_1^\dagger g_Lh_1,\qquad \Sigma_R=h_1g_Rh_1^\dagger .$$
Treating the surface layer itself as a "conductor" attached to the rest of its lead gives
$$g_L^{-1}=z-h_0-\Sigma_L,\qquad g_R^{-1}=z-h_0-\Sigma_R. \tag{1}$$
Finally, define $\Gamma_{L,R}=i(\Sigma_{L,R}-\Sigma_{L,R}^\dagger)$.

## 3. Scattering states and current

Let $\varphi_\alpha$ be the states of the isolated left lead at energy $E$, normalized to $\delta(E-E')$. Since $1/(x+i0)-1/(x-i0)=-2\pi i\,\delta(x)$,
$$i(g_L-g_L^\dagger)=2\pi\sum_\alpha\varphi_\alpha\varphi_\alpha^\dagger,\qquad \Gamma_L=2\pi\sum_\alpha H_{CL}\varphi_\alpha\varphi_\alpha^\dagger H_{LC}. \tag{2}$$
In particular $\Gamma_L$ has no negative eigenvalue; the same holds for $\Gamma_R$.

Now connect the system. The state becomes $\varphi+\chi_L$ in $L$, $\psi_C$ in $C$ and $\psi_R$ in $R$, where the added parts are outgoing. The lead rows of the Schrödinger equation give $\chi_L=g_LH_{LC}\psi_C$ and $\psi_R=g_RH_{RC}\psi_C$. The conductor row is then
$$(E-H_C-\Sigma_L-\Sigma_R)\psi_C=H_{CL}\varphi\quad\Rightarrow\quad\psi_C=GH_{CL}\varphi .$$
Summing over $\alpha$ with (2),
$$\sum_\alpha\psi_C\psi_C^\dagger=\frac{1}{2\pi}G\Gamma_LG^\dagger. \tag{3}$$
A packet of $\varphi$ states that starts deep in the left lead evolves into the same superposition of connected states. Time evolution conserves its norm, so the connected states keep the energy normalization, and they carry the occupation $f_L(E)$ of the left lead.

The rate at which probability enters $R$ follows from $i\dot\psi_R=H_R\psi_R+H_{RC}\psi_C$. The $H_R$ terms cancel in the derivative of $\psi_R^\dagger\psi_R$, leaving
$$J=i\psi_C^\dagger H_{CR}\psi_R-i\psi_R^\dagger H_{RC}\psi_C
=\psi_C^\dagger\, i(\Sigma_R-\Sigma_R^\dagger)\,\psi_C=\psi_C^\dagger\Gamma_R\psi_C ,$$
where $\psi_R=g_RH_{RC}\psi_C$ was inserted. With (3), the states from the left carry $\mathrm{Tr}[\Gamma_RG\Gamma_LG^\dagger]/2\pi$ per unit energy. Those from the right carry, in the opposite direction, the same expression with $L$ and $R$ exchanged.

## 4. Both directions transmit equally

Let $\Gamma=\Gamma_L+\Gamma_R$. From the definition of $G$, for $\eta\to0$,
$$(G^\dagger)^{-1}-G^{-1}=\Sigma_L+\Sigma_R-\Sigma_L^\dagger-\Sigma_R^\dagger=-i\Gamma .$$
Multiply by $G$ on the left and $G^\dagger$ on the right, or the other way round. The left side becomes $G-G^\dagger$ in both cases, so
$$i(G-G^\dagger)=G\Gamma G^\dagger=G^\dagger\Gamma G. \tag{4}$$
Multiply the last equality by $\Gamma_L$ and take the trace. The terms with two factors $\Gamma_L$ are equal by cyclic permutation and cancel. What remains is
$$\mathrm{Tr}[\Gamma_LG\Gamma_RG^\dagger]=\mathrm{Tr}[\Gamma_LG^\dagger\Gamma_RG]=\mathrm{Tr}[\Gamma_RG\Gamma_LG^\dagger].$$
Time-reversal symmetry was not used. The net particle current into $R$ is therefore
$$I=\int\frac{dE}{2\pi}\,T(E)\,(f_L-f_R),\qquad T=\mathrm{Tr}[\Gamma_LG\Gamma_RG^\dagger]. \tag{5}$$
For a small voltage $V$ at low temperature, $f_L-f_R\approx eV\,\delta(E-\mu)$. Restoring $\hbar$ turns $1/2\pi$ into $1/h$, and the charge current $eI$ gives the conductance $(e^2/h)\,T(\mu)$ per spin.

## 5. A case solved by hand: one barrier

Take a chain with one orbital per layer, $h_0=0$, $h_1=t<0$, and a barrier $U$ on the single conductor site. Then $E=2t\cos k$ and the velocity is $v=-2t\sin k$, positive for $0<k<\pi$. Equation (1) reads $g=1/(E-t^2g)$, and its outgoing root is $g=e^{ik}/t$: indeed $E-te^{ik}=te^{-ik}$. Both self-energies equal $te^{ik}$, hence
$$\Gamma_L=\Gamma_R=it(e^{ik}-e^{-ik})=-2t\sin k=v,$$
$$G^{-1}=2t\cos k-U-2te^{ik}=-U+iv,\qquad T=\frac{v^2}{v^2+U^2}.$$
Without the barrier, $T=1$ inside the band. With it, $T\to0$ at the band edges, where $v\to0$. For $t=-0.1$ Ry, $U=0.1$ Ry and $E=0$ we have $v=0.2$ Ry and $T=0.04/0.05=0.80$, as computed.

The same chain tests (5), including its factor $1/2\pi$. Two separate leads of 250 sites are filled with $\mu=\pm0.05$ Ry and $kT=0.01$ Ry and then joined through the initially empty barrier site. The growth of the particle number on the right between times 600 and 1600 $\hbar$/Ry gives a current of 0.01265 Ry/$\hbar$, and (5) gives 0.01265 as well. The fastest wave moves 0.2 sites per $\hbar$/Ry and needs 2500 $\hbar$/Ry to reach a chain end and return, so reflections play no part.

## 6. Bloch waves in the perfect wire

Now let $C$ be one more layer of the lead, $H_C=h_0$. A solution $\psi_n=\lambda^nu$ satisfies
$$(h_0+\lambda h_1+\lambda^{-1}h_1^\dagger)u=Eu .$$
For $\lambda=e^{ik}$ the bracket is the Bloch Hamiltonian $H(k)$, with $k$ the phase per layer. With $u^\dagger u=1$, the slope of the band is the expectation value of $dH/dk$:
$$v=\frac{dE}{dk}=i\,u^\dagger(\lambda h_1-\lambda^*h_1^\dagger)u. \tag{6}$$
If several bands meet at the same $k$ and $E$, the $u$ are chosen to diagonalize $dH/dk$ among them. Two kinds of energy are excluded: those at which some $v=0$, as at a smooth maximum or minimum of a band, and those at which a right-mover and a left-mover share the same layer phase.

**The transfer matrix.** Define $F=g_Rh_1^\dagger$. A right lead driven by the amplitude $\psi_0$ responds with $\psi_1=g_Rh_1^\dagger\psi_0=F\psi_0$, and, repeating the cut, $\psi_{n+1}=F\psi_n$. To first order in $\eta$, the phase of a Bloch wave at energy $E+i\eta$ shifts to $k+i\eta/v$, so $|\lambda|\approx e^{-\eta/v}$. For $v>0$ the wave decays to the right. It is then the unique normalizable response of the lead, since $z$ lies off the real spectrum of $H_R$. Hence, as $\eta\to0$,
$$Fu=\lambda u\qquad\text{for each right-mover.} \tag{7}$$
Left-movers grow to the right at $\eta>0$ and do not belong to $F$. Since $\Sigma_R=h_1F$, equations (6) and (7) give
$$u^\dagger\Gamma_Ru=i\,u^\dagger(h_1F-F^\dagger h_1^\dagger)u=i\,u^\dagger(\lambda h_1-\lambda^*h_1^\dagger)u=v. \tag{8}$$
For a right-mover, the broadening matrix $\Gamma_R$ thus gives the flux that the wave carries into the right lead.

**No Jordan blocks on the unit circle.** Put $A=g_R^{-1}=z-h_0-h_1F$, so that $h_1^\dagger=AF$. Then
$$z-h_0-\lambda h_1-\lambda^{-1}h_1^\dagger=A+h_1F-\lambda h_1-\lambda^{-1}AF=(\lambda^{-1}A-h_1)(\lambda-F).$$
Thus a zero of $\det(\lambda-F)$ has at most the multiplicity of the zero of $\det[E-H(k)]$. The latter is a product of factors $E-E_j(k)$, each with a simple zero because $v_j\neq0$. Its multiplicity equals the number of Bloch vectors at that $k$, and (7) makes all of them eigenvectors of $F$. So $F$ is diagonalizable on its eigenvalues of modulus one; the others have modulus below one.

## 7. What the left lead injects

Let $X=G\Gamma_LG^\dagger$, which by (3) is $2\pi$ times the density matrix per energy of the left-injected states. We show first that it contains right-movers alone.

The algebra of Section 4 applied to (1) gives $i(g_L-g_L^\dagger)=g_L\Gamma_Lg_L^\dagger$, hence
$$\Gamma_L=h_1^\dagger\, i(g_L-g_L^\dagger)\,h_1=h_1^\dagger g_L\Gamma_Lg_L^\dagger h_1 .$$
Number the layers of the infinite wire and let $G_{mn}$ be the blocks of its Green function; $G_{00}=G_{11}=G$ by translation. Driving from the layer 0 gives $G_{10}=FG_{00}$. Applying $\mathcal G(z-H)=1$ from the other side gives $G_{10}=G_{11}h_1^\dagger g_L$. Therefore
$$X=G_{11}\Gamma_LG_{11}^\dagger=(G_{11}h_1^\dagger g_L)\Gamma_L(G_{11}h_1^\dagger g_L)^\dagger=FG_{00}\Gamma_LG_{00}^\dagger F^\dagger=FXF^\dagger. \tag{9}$$
Repeating this $m$ times, $X=F^mX(F^\dagger)^m$. As $m\to\infty$ the eigenspaces with $|\lambda|<1$ die out, while the rest stays bounded because it has no Jordan blocks. So
$$X=\sum_{a,b\ \text{right}}u_ax_{ab}u_b^\dagger,\qquad x_{ab}=\lambda_a\lambda_b^*x_{ab},$$
and $x_{ab}=0$ unless $\lambda_a=\lambda_b$.

**The coefficients.** Since $G_{n0}=\int_{-\pi}^{\pi}\frac{dk}{2\pi}e^{ikn}[z-H(k)]^{-1}$,
$$S_n\equiv i\left(G_{n0}-(G_{0n})^\dagger\right)=\int_{-\pi}^{\pi}dk\,e^{ikn}\,\delta(E-H(k))=\sum_{a}\lambda_a^n\frac{u_au_a^\dagger}{|v_a|}, \tag{10}$$
where the sum runs over right- and left-movers. The factor $1/|v_a|$ comes from changing the variable of the delta function from energy to $k$.

Now regard layers $0,\dots,n$ as the conductor and take the $(n,0)$ block of (4). There $\Gamma_L$ acts on layer 0 and $\Gamma_R$ on layer $n$:
$$S_n=G_{n0}\Gamma_LG_{00}^\dagger+G_{nn}\Gamma_R(G_{0n})^\dagger=F^nX+Y(\bar F^\dagger)^n,$$
with $\bar F=g_Lh_1$ and $Y=G\Gamma_RG^\dagger$. By the mirror image of the argument above, $Y$ contains left-movers alone, paired at equal $\lambda$, and $\bar Fu=\lambda^{-1}u$ for them. For $|\lambda|=1$ this gives $u^\dagger(\bar F^\dagger)^n=\lambda^nu^\dagger$. Both terms are thus sums of powers $\lambda^n$, the first over right-movers and the second over left-movers. Powers with different $\lambda$ are linearly independent as functions of $n$, and the two groups share no $\lambda$. Comparison with (10) yields
$$X=G\Gamma_LG^\dagger=\sum_{a\ \text{right}}\frac{u_au_a^\dagger}{v_a}. \tag{11}$$

## 8. The count

With (11) and (8),
$$T=\mathrm{Tr}[\Gamma_RX]=\sum_{a\ \text{right}}\frac{u_a^\dagger\Gamma_Ru_a}{v_a}=\sum_{a\ \text{right}}1=N(E). \tag{12}$$
A fast wave carries more flux, but the lead supplies fewer such states per unit energy, and the two factors of $v$ cancel. Each right-mover contributes a current $1/2\pi$ per unit energy, whatever its band.

A longer perfect conductor changes nothing: $G_{n0}\Gamma_LG_{n0}^\dagger=F^nX(F^\dagger)^n=X$ by (9).

If $C$ scatters, $T\le N$. The $N$ incoming waves bring the flux $N/2\pi$ per unit energy, reflection takes a non-negative part back, and in a stationary state the remainder is what crosses into $R$. Also $T\ge0$, because $T=\mathrm{Tr}[MM^\dagger]$ with $M=\Gamma_L^{1/2}G\Gamma_R^{1/2}$.

Equations (7), (9), (11) and (12) were tested on a three-orbital wire with random complex hoppings, which has no time-reversal symmetry. With a random defect, the trace (5) at $E=0.10$ Ry is 2.559, down from 3. Direct matching of incoming, reflected and transmitted waves gives the same value.

**One band, two waves.** Let a chain have first and second hoppings of $-0.1$ Ry, so that $E=-0.2(\cos k+\cos2k)$ Ry with $k$ per site. At $E=0.1$ Ry, $c=\cos k$ solves $2c^2+c-\tfrac12=0$, so $c=(-1\pm\sqrt5)/4$. The slope is
$$\frac{dE}{dk}=0.2\sin k\,(1+4c)=\pm0.2\sqrt5\,\sin k .$$
The first root moves right for $k>0$, the second for $k<0$. The single band supplies two right-movers, and the computed trace is 2.00000. At $E=-0.1$ Ry the equation is $2c^2+c-\tfrac32=0$; one root lies below $-1$, one right-mover is left, and $T=1.00000$.

## 9. A wire built from Wannier functions

The wire of Section 1 has period 6 bohr. With $g=2\pi/6$ bohr$^{-1}$, its two modes have the Hamiltonians
$$p^2-2V_1\cos gx,\qquad p^2-2V_2\cos gx+\Delta,$$
coupled by $2W\sin gx$. The parameters are $V_1=0.20$, $V_2=0.35$, $\Delta=0.16$ and $W=0.03$ Ry. Plane waves give two overlapping bands and a gap above them:

| Band | Bottom (Ry) | Top (Ry) |
|---|---|---|
| 1 | −0.0705 | 0.0343 |
| 2 | −0.0353 | 0.0557 |
| 3 | 0.4556 | 1.0848 |

**Downfolding.** At each $k$ the two lowest Bloch states, the columns of $B_k$, are projected on Gaussian trial functions, one per mode, the columns of $D_k$. With $P_k=B_k^\dagger D_k$, the unitary matrix $U_k=P_k(P_k^\dagger P_k)^{-1/2}$ defines smooth orthonormal combinations, and
$$H(R)=\frac1{N_k}\sum_ke^{-ikR}\,U_k^\dagger\,\mathrm{diag}(E_{1k},E_{2k})\,U_k .$$
The inverse root requires that no singular value of $P_k$ vanish; for Gaussians $e^{-x^2/2w^2}$ with $w^2=2$ bohr$^2$ the smallest is 0.975. The mode-1 hopping falls from $-0.0310$ Ry at one cell to $6\times10^{-6}$ Ry at six. The hoppings are computed with $N_k=40$. With the cut at six cells, the largest deviation from the plane-wave bands, sampled at 601 phases, is $4.3\times10^{-6}$ Ry. Six cells of two orbitals form the 12-orbital layer.

**Reading the transmission.** The defect in the last column is a shift of 0.05 Ry on one mode-1 orbital. The count $N$ comes from the plane-wave bands, independently of the Wannier functions.

| $E$ (Ry) | $N$ | $T$ perfect | $T$ defect |
|---|---|---|---|
| −0.1005 | 0 | 0.0000 | 0.000 |
| −0.0529 | 1 | 1.0000 | 0.288 |
| −0.0005 | 2 | 2.0000 | 1.530 |
| 0.0450 | 1 | 1.0000 | 0.337 |
| 0.0857 | 0 | 0.0000 | 0.000 |

The steps follow the band table: one wave while band 1 is alone, two in the overlap, one between the tops of bands 1 and 2, none below band 1 or in the gap above band 2. In the overlap the perfect wire conducts $2\times38.74=77.48\ \mu$S per spin. At $E=-0.0005$ Ry the defect lowers this to $1.530\times38.74=59.3\ \mu$S. Adding a pristine layer to the conductor leaves the defect values unchanged within the test tolerance of $10^{-4}$. That tolerance does not cover the downfolding, on which their third decimal can depend: the hopping cut and the $k$ mesh alter the Hamiltonian slightly, and $w^2$ changes the orbital that carries the shift.

**Reading the flux.** At $E=-0.00048$ Ry, the energy rounded to $-0.0005$ Ry in the table, the right-movers have phases 1.901 and 1.658 rad per cell. For the layer vector $(u,e^{ik}u,\dots,e^{5ik}u)$, with $k$ now per cell, the squared norm is 6. The phase per layer is $6k$, so the layer velocity is one sixth of $dE/dk$. By (8) the flux is then $6\times\frac16\,dE/dk=dE/dk$. The computed fluxes are 0.0615 and 0.0356 Ry, and the plane-wave slopes agree to these digits. The two waves differ in speed by a factor of 1.7, yet each adds one to $T$.

## 10. Where the result stops

The equality $T=N$ was derived for a conductor identical to both leads. The conductance of such a wire is finite even without any backscattering, and it is set by how many waves the leads can feed in. The trace formula (5) also covers scattering conductors, within the independent-electron picture; with inelastic processes, (5) alone does not in general give the current. The Wannier model can be trusted to count the waves below 0.4556 Ry. There band 3 begins, and the 12-orbital layer does not contain its waves. Close to a band edge, a small error in the hoppings can move the edge across $E$ and change the count by one, or by two where the edge lies at a pair $\pm k$, as at the top $E=0.225$ Ry of the one-band chain of Section 8. The complete values are in the numerical output below.

## Computed results

```
Random complex 3-orbital wire: E (Ry), right-movers, T perfect, T defect, T matched waves
  -1.10  3  3.00000  2.47998  2.47998
   0.10  3  3.00000  2.55864  2.55864
   1.20  3  3.00000  2.46235  2.46235
One-band chain, first and second hopping -0.10 Ry:
  E = -0.10 Ry: right-movers 1, T = 1.00000
  E =  0.10 Ry: right-movers 2, T = 2.00000
Chain with barrier 0.10 Ry, hopping -0.10 Ry, leads of 250 sites
  chemical potentials +/-0.05 Ry, kT = 0.01 Ry, times 600 to 1600 hbar/Ry
  T at band centre: 0.80000
  particle current, time evolution: 0.012653 Ry/hbar
  particle current, transmission:   0.012654 Ry/hbar
Two-mode wire: period 6.0 bohr, V1 = 0.20 Ry, V2 = 0.35 Ry
  mode offset 0.16 Ry, mixing 0.03 Ry, Gaussian width^2 2.0 bohr^2
  plane-wave band 1: -0.07049 to 0.03432 Ry
  plane-wave band 2: -0.03527 to 0.05570 Ry
  plane-wave band 3: 0.45563 to 1.08475 Ry
  smallest projection singular value: 0.9751
  H(R=0) in Ry: 11 -0.014042, 12 -0.000000, 21 -0.000000, 22 -0.002163
  H(R=1) in Ry: 11 -0.030978, 12 -0.001135, 21 0.001135, 22 -0.017333
  H(R=2) in Ry: 11 0.003207, 12 0.000246, 21 -0.000246, 22 0.000838
  H(R=6) in Ry: 11 0.000006, 12 0.000001, 21 -0.000001, 22 -0.000000
  largest band error after cutting at 6 cells: 4.32e-06 Ry
  orbitals per layer: 12; defect: 0.05 Ry on one mode-1 orbital
  E (Ry), right-movers (plane waves), T perfect, T defect, perfect G (uS/spin)
  -0.10049  0  0.00000  0.00000  0.000
  -0.05288  1  1.00000  0.28791  38.740
  -0.00048  2  1.99999  1.53030  77.481
   0.04501  1  1.00000  0.33690  38.740
   0.08570  0  0.00000  0.00000  0.000
  right-movers at E = -0.00048 Ry: band, phase per cell (rad), flux (Ry), band slope (Ry)
    1  1.90143  0.061461  0.061470
    2  1.65787  0.035570  0.035570
  e^2/h = 38.7405 uS
```
